# Why aluminium absorbs near 1.5 eV: the parallel-band edge: test program

```python
# Result under test: a Fourier component V of a weak lattice potential, belonging to
# the reciprocal vectors {200} of an fcc metal, gives the interband conductivity
#   sigma1(W) = (e^2 G / (pi hbar)) V^2 F(W) / (W sqrt(W^2 - 4 V^2)),  W > 2|V|,
# W = photon energy, G = 4 pi / a, F = fraction of the full ring of allowed transitions
# (F = 1 while the upper band holds a Fermi disc). Damping rounds the edge to a peak.
# Wave vectors are in units K = 2 pi / a, energies in eV, T0 = hbar^2 K^2 / 2m.
# Parameters are rough values in the regime of aluminium.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

a = 0.405e-9
V200, V111 = 0.75, 0.25
electrons = 3
damp_inter, damp_drude = 0.15, 0.10
temperature, debye_temperature, mass_u = 300.0, 400.0, 27.0

hbar_eV = sc.hbar / sc.e
K = 2 * np.pi / a
T0 = sc.hbar**2 * K**2 / (2 * sc.m_e) / sc.e
atom_density = 4 / a**3
plasma_sq = hbar_eV**2 * sc.e**2 * atom_density / (sc.epsilon_0 * sc.m_e)
k_fermi = (3 * np.pi**2 * electrons * atom_density)**(1 / 3)
E_free = T0 * (k_fermi / K)**2
prefactor = sc.e**2 * 2 * K / (np.pi * sc.hbar)          # S/m
photon = np.arange(0.8, 4.0, 0.01)


def ring_fraction(W, V):
    q_sq = (W**2 / 4 - V**2) / (4 * T0**2)
    middle = E_free - T0 * (1 + q_sq)
    return (np.maximum(middle + W / 2, 0) - np.maximum(middle - W / 2, 0)) / W


def sigma_formula(W, V):
    return prefactor * V**2 * ring_fraction(W, V) / (W * np.sqrt(W**2 - 4 * V**2))


def sigma_from_eps(W, eps):
    return sc.epsilon_0 * W / hbar_eV * eps.imag


def two_wave_eps(V):
    # W0 = 2V cosh(u) removes the square-root singularity of the integrand
    du = 0.001
    u = (np.arange(6000) + 0.5) * du
    W0 = 2 * V * np.cosh(u)
    weight = 2 / np.pi * hbar_eV * prefactor * V**2 / sc.epsilon_0
    weight = weight * ring_fraction(W0, V) / W0 * du
    return np.array([np.sum(weight / (W0**2 - w**2 - 1j * w * damp_inter))
                     for w in photon])


# ---- Test 1: formula against a direct sum over diagonalized two-wave Hamiltonians
nq, ns, q_max, s_max = 1000, 500, 0.2, 0.7
q = -q_max + (np.arange(nq) + 0.5) * 2 * q_max / nq
s = (np.arange(ns) + 0.5) * s_max / ns                   # transverse k squared
H2 = np.zeros((nq, ns, 2, 2))
H2[..., 0, 0] = T0 * ((1 + q[:, None])**2 + s[None, :])
H2[..., 1, 1] = T0 * ((q[:, None] - 1)**2 + s[None, :])
H2[..., 0, 1] = H2[..., 1, 0] = V200
E2, C2 = np.linalg.eigh(H2)
gap2 = E2[..., 1] - E2[..., 0]
p_sq = (C2[..., 0, 0] * (1 + q[:, None]) * C2[..., 0, 1]
        + C2[..., 1, 0] * (q[:, None] - 1) * C2[..., 1, 1])**2
allowed = (E2[..., 0] < E_free) & (E2[..., 1] > E_free)
cell = (2 * q_max / nq) * (s_max / ns)
golden = sc.hbar**3 * K**5 / (4 * np.pi * sc.m_e**2)     # S/m eV^2, charges cancel
bin_results = []
for low, high in [(2 * V200, 1.7), (1.7, 2.5), (2.5, 4.5), (5.5, 6.8)]:
    pick = allowed & (gap2 >= low) & (gap2 < high)
    direct = golden * np.sum(p_sq[pick] / gap2[pick]) * cell
    u_low = np.arccosh(max(low / (2 * V200), 1.0))
    u_high = np.arccosh(high / (2 * V200))
    formula = quad(lambda u: prefactor * V200**2
                   * ring_fraction(2 * V200 * np.cosh(u), V200)
                   / (2 * V200 * np.cosh(u)), u_low, u_high)[0]
    bin_results.append((low, high, direct, formula))
    # cell counting at the bin and Fermi edges is good to about one percent
    assert abs(direct / formula - 1) < 0.025, (low, high, direct, formula)
del H2, E2, C2, gap2, p_sq, allowed


# ---- Many-wave model on quasi-random points of the irreducible wedge
def wedge_points(count):
    root = 1.2207440846057596                            # root of x^4 = x + 1
    steps = np.array([root**-1, root**-2, root**-3])
    pts = (0.5 + np.arange(1, 3 * count)[:, None] * steps) % 1.0
    pts = pts[pts.sum(axis=1) <= 1.5][:count]
    assert len(pts) == count
    return -np.sort(-pts, axis=1)


def plane_waves(count):
    r = range(-4, 5)
    vectors = np.array([(x, y, z) for x in r for y in r for z in r
                        if x % 2 == y % 2 == z % 2], dtype=float)
    centre = np.array([0.6, 0.35, 0.15])
    order = np.argsort(((vectors - centre)**2).sum(axis=1))
    return vectors[order[:count]]


def solve_bands(k, V1, V2, waves):
    G = plane_waves(waves)
    dist = np.rint(((G[:, None] - G[None])**2).sum(axis=-1))
    H = np.repeat((V1 * (dist == 3) + V2 * (dist == 4))[None], len(k), axis=0)
    i = np.arange(waves)
    H[:, i, i] = T0 * ((k[:, None] - G[None])**2).sum(axis=-1)
    E, C = np.linalg.eigh(H)
    return G, E, C


def many_wave(V1, V2, waves=20, count=10000):
    k = wedge_points(count)
    G, E, C = solve_bands(k, V1, V2, waves)
    levels = np.sort(E.ravel())
    n_low = int(count * electrons / 2)
    fermi = 0.5 * (levels[n_low - 1] + levels[n_low])
    nb = 5
    assert E[:, nb - 1].min() > fermi                    # all filled bands are kept
    g_sq = np.zeros((count, nb, waves))
    v_sq = np.zeros((count, nb))
    b = np.arange(nb)
    left = C[:, :, :nb].transpose(0, 2, 1)
    for axis in range(3):
        M = np.matmul(left, G[:, axis][None, :, None] * C)
        g_sq += M**2
        v_sq += (k[:, axis][:, None] - M[:, b, b])**2
    W = E[:, None, :] - E[:, :nb, None]
    ok = (E[:, :nb, None] < fermi) & (E[:, None, :] > fermi)
    strength = 2 * 4 * T0 * g_sq[ok] / (3 * W[ok]) / count
    hist, edges = np.histogram(W[ok], bins=30000, range=(0, 300), weights=strength)
    W0 = 0.5 * (edges[1:] + edges[:-1])
    eps = np.array([np.sum(plasma_sq * hist / (W0**2 - w**2 - 1j * w * damp_inter))
                    for w in photon])
    width = 0.2
    delta = np.exp(-((E[:, :nb] - fermi) / width)**2 / 2) / (width * np.sqrt(2 * np.pi))
    drude = 2 * np.sum(delta * 2 * T0 * v_sq / 3) / count
    sigma = sigma_from_eps(photon, eps)
    return dict(eps=eps, sigma=sigma, peak=photon[np.argmax(sigma)], fermi=fermi,
                inter=strength.sum(), drude=drude)


main = many_wave(V111, V200, count=20000)
half = many_wave(V111, V200)
small = many_wave(V111, V200, waves=14)
no111 = many_wave(0.0, V200)
no200 = many_wave(V111, 0.0)
weak = many_wave(V111, 0.60)
strong = many_wave(V111, 1.00)
two_eps = two_wave_eps(V200)
two_sigma = sigma_from_eps(photon, two_eps)
two_peak = photon[np.argmax(two_sigma)]

# ---- Test 2: two-wave formula against the many-wave model without V111
window = (photon > 1.2) & (photon < 3.0)
ratio_no111 = no111['sigma'][window].mean() / two_sigma[window].mean()
assert abs(ratio_no111 - 1) < 0.10, ratio_no111          # sampling noise, far waves

# ---- Test 3: the {200} component causes the peak and largely sets its place
at_edge = np.argmin(abs(photon - 2 * V200))
assert abs(main['peak'] - 2 * V200) < 0.25, main['peak']
assert no200['sigma'][at_edge] < main['sigma'][at_edge] / 3
shift_seen = strong['peak'] - weak['peak']
assert abs(shift_seen - 0.8) < 0.25, shift_seen          # twice the change 0.4 eV
assert abs(half['peak'] - main['peak']) < 0.12
assert abs(small['peak'] - half['peak']) < 0.12

# ---- Test 4: interband and Drude strengths share the electrons
assert abs(main['inter'] + main['drude'] - electrons) < 0.2, (main['inter'], main['drude'])

# ---- Test 5: two-wave ring of transitions, and parallel bands on the line Gamma-K,
# onto which the ring's diagonal points fold. Near W the gaps vary much more.
# The radii use the free-electron Fermi energy. The many-wave Fermi energy is lower, so
# in that model the transition at the outer radius on this line is already blocked.
s_in = (E_free - T0 - V200) / T0
s_out = (E_free - T0 + V200) / T0
r_in, r_out = np.sqrt(s_in), np.sqrt(s_out)
phi = (np.arange(2000) + 0.5) * 2 * np.pi / 2000
radius = np.sqrt(s_in + (np.arange(400) + 0.5) * (s_out - s_in) / 400)
in_face = np.mean(radius[:, None] * (abs(np.cos(phi)) + abs(np.sin(phi)))[None] < 0.5)
assert in_face < 0.5
radii = np.array([r_in, 0.5 * (r_in + r_out), r_out])
c = 1 - radii / np.sqrt(2)
E_line = solve_bands(np.column_stack([c, c, 0 * c]), V111, V200, 20)[1]
gaps = E_line[:, 2] - E_line[:, 1]
assert np.all(abs(gaps - 2 * V200) < 0.12), gaps
assert np.ptp(gaps) < 0.1 * np.ptp(E_line[:, 1])         # parallel, not flat
off = 0.05
E_off = solve_bands(np.array([[c[1], c[1], off]]), V111, V200, 20)[1][0]
gap_off = E_off[2] - E_off[1]
gap_off_formula = 2 * np.sqrt((2 * T0 * off)**2 + V200**2)
assert abs(gap_off - gap_off_formula) < 0.12

# ---- Absorptance at normal incidence
drude_number = electrons - main['inter']
eps_drude = 1 - plasma_sq * drude_number / (photon**2 + 1j * photon * damp_drude)


def absorptance(eps):
    n = np.sqrt(eps)
    return 1 - abs((n - 1) / (n + 1))**2


A_full, A_drude = absorptance(eps_drude + main['eps']), absorptance(eps_drude)
top = np.argmax(A_full)
assert A_full[top] > 2 * A_drude[top]

# ---- Size of neglected thermal effects
x_max = debye_temperature / temperature
debye = quad(lambda x: x / np.expm1(x), 0, x_max)[0]
u_sq = (3 * sc.hbar**2 / (mass_u * sc.atomic_mass * sc.k * debye_temperature)
        * (0.25 + debye / x_max**2))
dw_factor = np.exp(-(2 * K)**2 * u_sq / 2)
kT = sc.k * temperature / sc.e

print(f"lattice constant a = {a*1e9:.3f} nm; V200 = {V200:.2f} eV; V111 = {V111:.2f} eV")
print(f"damping: interband {damp_inter:.2f} eV, Drude {damp_drude:.2f} eV")
print(f"G(200) = {2*K*1e-9:.2f} nm^-1; T0 = {T0:.3f} eV")
print(f"free-electron Fermi energy = {E_free:.3f} eV; E_F - T0 = {E_free-T0:.3f} eV")
print(f"edge 2|V200| = {2*V200:.2f} eV = {sc.h*sc.c/sc.e/(2*V200)*1e9:.0f} nm")
print(f"prefactor e^2 G/(pi hbar) = {prefactor:.4e} S/m")
for w in (1.6, 2.0, 3.0):
    print(f"undamped two-wave sigma1({w:.1f} eV) = {sigma_formula(w, V200):.3e} S/m")
for low, high, direct, formula in bin_results:
    print(f"integral {low:.1f}-{high:.1f} eV: direct {direct:.4e}, formula {formula:.4e} S eV/m")
print(f"ring radii at the edge = {r_in*K*1e-9:.2f} and {r_out*K*1e-9:.2f} nm^-1")
print(f"distance X-W, face centre to corner = {0.5*K*1e-9:.2f} nm^-1")
print(f"fraction of ring inside the square face = {100*in_face:.2f} %")
for j, name in enumerate(("inner", "middle", "outer")):
    print(f"{name} ring, folded k=({c[j]:.3f},{c[j]:.3f},0) 2pi/a: "
          f"E2 = {E_line[j,1]:.3f} eV, gap = {gaps[j]:.3f} eV")
print(f"middle point moved {off:.2f} 2pi/a across the plane: gap = {gap_off:.3f} eV")
print(f"  two-wave value there = {gap_off_formula:.3f} eV")
print(f"damped two-wave peak = {two_peak:.2f} eV, sigma1 = {two_sigma.max():.3e} S/m")
print(f"many-wave peak = {main['peak']:.2f} eV, sigma1 = {main['sigma'].max():.3e} S/m")
print(f"many-wave Fermi energy = {main['fermi']:.3f} eV")
print(f"many-wave peak with V111 = 0: {no111['peak']:.2f} eV")
print(f"mean sigma1 1.2-3.0 eV, many-wave (V111=0) / two-wave = {ratio_no111:.3f}")
print(f"sigma1 at 2|V200|: full {main['sigma'][at_edge]:.3e} S/m, "
      f"V200=0 {no200['sigma'][at_edge]:.3e} S/m")
print(f"peak for V200 = 0.60 eV: {weak['peak']:.2f} eV; for 1.00 eV: {strong['peak']:.2f} eV")
print(f"peak shift, 10000 to 20000 k points = {main['peak']-half['peak']:+.2f} eV")
print(f"peak height change, same step = {100*(main['sigma'].max()/half['sigma'].max()-1):+.1f} %")
print(f"peak shift, 14 to 20 plane waves = {half['peak']-small['peak']:+.2f} eV")
print(f"peak height change, same step = {100*(half['sigma'].max()/small['sigma'].max()-1):+.1f} %")
print(f"interband strength = {main['inter']:.3f} electrons per atom")
print(f"Drude strength from Fermi velocities = {main['drude']:.3f} electrons per atom")
print(f"Drude strength from sum rule = {drude_number:.3f} electrons per atom")
print(f"Drude plasma energy = {np.sqrt(plasma_sq*drude_number):.2f} eV")
print(f"largest absorptance = {100*A_full[top]:.1f} % at {photon[top]:.2f} eV")
print(f"Drude term alone there = {100*A_drude[top]:.1f} %")
print(f"kT at {temperature:.0f} K = {kT:.4f} eV; (E_F-T0-V200)/kT = {(E_free-T0-V200)/kT:.0f}")
print(f"rms displacement per axis = {np.sqrt(u_sq)*1e12:.1f} pm "
      f"(Debye temperature {debye_temperature:.0f} K)")
print(f"vibrations: V200 factor = {dw_factor:.3f}, edge shift = {2*V200*(dw_factor-1):+.3f} eV")
print("OK")
```

Running it gives:

```
lattice constant a = 0.405 nm; V200 = 0.75 eV; V111 = 0.25 eV
damping: interband 0.15 eV, Drude 0.10 eV
G(200) = 31.03 nm^-1; T0 = 9.170 eV
free-electron Fermi energy = 11.652 eV; E_F - T0 = 2.482 eV
edge 2|V200| = 1.50 eV = 827 nm
prefactor e^2 G/(pi hbar) = 2.4041e+06 S/m
undamped two-wave sigma1(1.6 eV) = 1.518e+06 S/m
undamped two-wave sigma1(2.0 eV) = 5.111e+05 S/m
undamped two-wave sigma1(3.0 eV) = 1.735e+05 S/m
integral 1.5-1.7 eV: direct 4.4490e+05, formula 4.4171e+05 S eV/m
integral 1.7-2.5 eV: direct 3.9005e+05, formula 3.9427e+05 S eV/m
integral 2.5-4.5 eV: direct 2.7461e+05, formula 2.7376e+05 S eV/m
integral 5.5-6.8 eV: direct 4.1939e+04, formula 4.2166e+04 S eV/m
ring radii at the edge = 6.74 and 9.21 nm^-1
distance X-W, face centre to corner = 7.76 nm^-1
fraction of ring inside the square face = 3.51 %
inner ring, folded k=(0.693,0.693,0) 2pi/a: E2 = 10.099 eV, gap = 1.493 eV
middle ring, folded k=(0.636,0.636,0) 2pi/a: E2 = 10.787 eV, gap = 1.483 eV
outer ring, folded k=(0.580,0.580,0) 2pi/a: E2 = 11.591 eV, gap = 1.479 eV
middle point moved 0.05 2pi/a across the plane: gap = 2.363 eV
  two-wave value there = 2.369 eV
damped two-wave peak = 1.54 eV, sigma1 = 1.428e+06 S/m
many-wave peak = 1.56 eV, sigma1 = 1.226e+06 S/m
many-wave Fermi energy = 11.551 eV
many-wave peak with V111 = 0: 1.59 eV
mean sigma1 1.2-3.0 eV, many-wave (V111=0) / two-wave = 0.936
sigma1 at 2|V200|: full 1.065e+06 S/m, V200=0 9.493e+04 S/m
peak for V200 = 0.60 eV: 1.29 eV; for 1.00 eV: 2.05 eV
peak shift, 10000 to 20000 k points = -0.01 eV
peak height change, same step = +6.4 %
peak shift, 14 to 20 plane waves = +0.01 eV
peak height change, same step = -2.2 %
interband strength = 0.907 electrons per atom
Drude strength from Fermi velocities = 2.059 electrons per atom
Drude strength from sum rule = 2.093 electrons per atom
Drude plasma energy = 13.18 eV
largest absorptance = 16.2 % at 1.48 eV
Drude term alone there = 1.5 %
kT at 300 K = 0.0259 eV; (E_F-T0-V200)/kT = 67
rms displacement per axis = 10.3 pm (Debye temperature 400 K)
vibrations: V200 factor = 0.950, edge shift = -0.075 eV
OK
```
